# Hollow-cathode sustaining voltage: leading estimate and first corrections: a program that tests the result

```python
"""
Result under test: a hollow cathode with a thin sheath sustains itself at
V = W/(e*gamma), if all ions reach the cathode and all energy is used.
W: mean energy per ion pair (eV); gamma: electrons released per ion;
V: cathode fall (V). An electron crossing V volts gains V electronvolts.
The tests use an electron cascade in a model gas and random avalanches.
Corrections: sheath ionization (energy factor G), ion collection f,
and fraction h of fast-electron energy spent before escape.
G counts only the first passage out of the sheath. Ionization on later
sheath entries adds to the energy gain and lowers the voltage, so the
printed change with gas temperature holds only for the first passage.
"""
import numpy as np
from scipy.constants import k as boltzmann, torr

rng = np.random.default_rng(12)

# Basic estimate
pair_cost = 30.0
gamma = 0.1
pairs_needed = 1.0 / gamma
voltage = pair_cost / gamma

# Electron cascade in a model gas, on a grid of 1 eV.
# Tally columns: ion pairs, excitations, energy left in slow electrons.
ion_energy, exc_energy = 16, 12
exc_strength, secondary_width = 0.2, 10.0
top_energy = 1000
tally = np.zeros((top_energy + 1, 3))
tally[:exc_energy + 1, 2] = np.arange(exc_energy + 1)
for energy in range(exc_energy + 1, top_energy + 1):
    excitation = exc_strength * np.log(energy / exc_energy) / exc_energy
    ionization = 0.0
    after_ionization = np.zeros(3)
    if energy > ion_energy:
        ionization = np.log(energy / ion_energy) / ion_energy
        shared = energy - ion_energy
        secondary = np.arange(shared // 2 + 1)
        weight = 1.0 / (secondary**2 + secondary_width**2)
        weight /= weight.sum()
        after_ionization = weight @ (tally[secondary]
                                     + tally[shared - secondary])
        after_ionization[0] += 1.0
    after_excitation = tally[energy - exc_energy].copy()
    after_excitation[1] += 1.0
    chance = ionization / (ionization + excitation)
    tally[energy] = (chance * after_ionization
                     + (1.0 - chance) * after_excitation)

energies = np.arange(top_energy + 1)
energy_sum = tally @ np.array([ion_energy, exc_energy, 1.0])
assert np.allclose(energy_sum, energies, rtol=1e-10, atol=1e-8)
model_cost = top_energy / tally[top_energy, 0]
assert 20.0 < model_cost < 40.0

# Solve gamma*N = 1 from the cascade and compare with a constant cost.
start = 60
assert np.all(np.diff(tally[start:, 0]) > 0)
test_gammas = [0.2, 0.1, 0.05]
cascade_voltages, linear_voltages, errors = [], [], []
for g in test_gammas:
    solved = np.interp(1.0 / g, tally[start:, 0], energies[start:])
    linear = model_cost / g
    cascade_voltages.append(solved)
    linear_voltages.append(linear)
    errors.append(abs(linear / solved - 1.0))
# The finite threshold makes the constant-cost law approximate.
assert errors[1] < 0.10
assert errors[2] < errors[1] < errors[0]


def sheath_gain(a):
    """Energy gained by all electrons / energy of the emitted one,
    counting only the first passage out of the sheath."""
    return 2.0 * (np.expm1(a) - a) / a**2


def random_sheath_gain(a, trials=200000):
    """Follow random avalanches; potential left at u is (1-u)**2."""
    positions = np.zeros(trials)
    gained = float(trials)
    while positions.size:
        positions = positions + rng.exponential(1.0 / a, positions.size)
        positions = positions[positions < 1.0]
        gained += np.sum((1.0 - positions)**2)
        positions = np.repeat(positions, 2)
    return gained / trials


def used_fraction(loss):
    """Energy fraction spent before random escape; loss = p*k."""
    return -np.expm1(-loss) / loss


# Rough argon hollow-cathode conditions
pressure = 1.0             # Torr
diameter = 5.0             # mm
depth = 15.0               # mm
sheath = 0.5               # mm
cross_section = 2.5e-16    # cm2
wall_area = np.pi * diameter * depth + np.pi * diameter**2 / 2
opening = (np.pi * diameter**2 / 4) / wall_area
chord = 4 * (np.pi * diameter**2 * depth / 4) / wall_area
ion_fraction = 1.0 - opening


def conditions(temperature):
    density = pressure * torr / (boltzmann * temperature) * 1e-6
    free_path = 10.0 / (density * cross_section)
    a = sheath / free_path
    path = pairs_needed * free_path
    crossings = path / chord
    gain = sheath_gain(a)
    used = used_fraction(opening * crossings)
    combined = voltage / (gain * ion_fraction * used)
    return density, free_path, a, path, crossings, gain, used, combined


cool = conditions(300.0)
hot = conditions(600.0)
density, free_path, a, path, crossings, gain, used, combined = cool

random_gain = random_sheath_gain(a)
assert abs(random_gain / gain - 1.0) < 0.01
assert abs(random_sheath_gain(1.5) / sheath_gain(1.5) - 1.0) < 0.02
escape_times = rng.exponential(1.0 / opening, 400000)
random_used = np.mean(np.minimum(escape_times, crossings)) / crossings
assert abs(random_used / used - 1.0) < 0.01

print("BASIC ESTIMATE")
print(f"cost per ion pair: {pair_cost:.0f} eV")
print(f"electrons released per ion: {gamma:.2f}")
print(f"pairs needed per emitted electron: {pairs_needed:.0f}")
print(f"sustaining voltage: {voltage:.0f} V = {voltage/1000:.2f} kV")
print(f"energy supplied per ion: {voltage*(1+gamma):.0f} eV")
print(f"electron share of power: {100*gamma/(1+gamma):.1f} %")
print(f"voltage if half the ions are lost: {voltage/0.5:.0f} V")
print("MODEL-GAS CASCADE")
print(f"ionization energy: {ion_energy} eV")
print(f"excitation energy: {exc_energy} eV")
print(f"excitation strength factor: {exc_strength:.1f}")
print(f"secondary-energy width: {secondary_width:.0f} eV")
print(f"cost per pair at {top_energy} eV: {model_cost:.2f} eV")
ions, excited, slow = tally[300]
print(f"pairs from a 300 eV electron: {ions:.2f}")
print(f"cost per pair at 300 eV: {300/ions:.2f} eV")
print(f"  part in excitation: {exc_energy*excited/ions:.2f} eV")
print(f"  part in slow electrons: {slow/ions:.2f} eV")
for g, v, lin, err in zip(test_gammas, cascade_voltages,
                          linear_voltages, errors):
    print(f"gamma {g:.2f}: cascade {v:.1f} V, constant cost "
          f"{lin:.1f} V, difference {100*err:.1f} %")
print("ROUGH ARGON EXAMPLE, 300 K")
print(f"pressure: {pressure:.1f} Torr")
print(f"hole diameter: {diameter:.1f} mm; depth: {depth:.1f} mm")
print(f"sheath thickness: {sheath:.1f} mm")
print(f"ionization cross section: {cross_section:.1e} cm2")
print(f"gas density: {density:.2e} cm-3")
print(f"ionization free path: {free_path:.2f} mm")
print(f"path to make all pairs, primary alone: {path:.1f} mm")
print(f"mean chord of hole: {chord:.2f} mm")
print(f"crossings needed: {crossings:.2f}")
print(f"sheath ionization parameter a: {a:.3f}")
print(f"energy factor G (first passage): {gain:.3f}; random test: {random_gain:.3f}")
print(f"voltage with sheath ionization only: {voltage/gain:.0f} V")
print(f"opening share of surface: {100*opening:.1f} %")
print(f"voltage with ion loss only: {voltage/ion_fraction:.0f} V")
print(f"used energy fraction h: {used:.3f}; random: {random_used:.3f}")
print(f"voltage with fast-electron loss only: {voltage/used:.0f} V")
print(f"voltage with all three effects (first passage): {combined:.0f} V")
print("SENSITIVITY")
for g in (0.05, 0.12, 0.2):
    print(f"basic voltage at effective gamma {g:.2f}: "
          f"{pair_cost/g:.0f} V")
print(f"600 K: a = {hot[2]:.3f}, G = {hot[5]:.3f}")
print(f"600 K: crossings = {hot[4]:.2f}, h = {hot[6]:.3f}")
print(f"600 K: voltage with all three effects (first passage): {hot[7]:.0f} V")
print("tests ok")
```

Printed output:

```
BASIC ESTIMATE
cost per ion pair: 30 eV
electrons released per ion: 0.10
pairs needed per emitted electron: 10
sustaining voltage: 300 V = 0.30 kV
energy supplied per ion: 330 eV
electron share of power: 9.1 %
voltage if half the ions are lost: 600 V
MODEL-GAS CASCADE
ionization energy: 16 eV
excitation energy: 12 eV
excitation strength factor: 0.2
secondary-energy width: 10 eV
cost per pair at 1000 eV: 26.03 eV
pairs from a 300 eV electron: 11.31
cost per pair at 300 eV: 26.53 eV
  part in excitation: 5.66 eV
  part in slow electrons: 4.86 eV
gamma 0.20: cascade 136.9 V, constant cost 130.2 V, difference 4.9 %
gamma 0.10: cascade 266.2 V, constant cost 260.3 V, difference 2.2 %
gamma 0.05: cascade 524.5 V, constant cost 520.6 V, difference 0.7 %
ROUGH ARGON EXAMPLE, 300 K
pressure: 1.0 Torr
hole diameter: 5.0 mm; depth: 15.0 mm
sheath thickness: 0.5 mm
ionization cross section: 2.5e-16 cm2
gas density: 3.22e+16 cm-3
ionization free path: 1.24 mm
path to make all pairs, primary alone: 12.4 mm
mean chord of hole: 4.29 mm
crossings needed: 2.90
sheath ionization parameter a: 0.402
energy factor G (first passage): 1.149; random test: 1.148
voltage with sheath ionization only: 261 V
opening share of surface: 7.1 %
voltage with ion loss only: 323 V
used energy fraction h: 0.903; random: 0.904
voltage with fast-electron loss only: 332 V
voltage with all three effects (first passage): 311 V
SENSITIVITY
basic voltage at effective gamma 0.05: 600 V
basic voltage at effective gamma 0.12: 250 V
basic voltage at effective gamma 0.20: 150 V
600 K: a = 0.201, G = 1.071
600 K: crossings = 5.80, h = 0.819
600 K: voltage with all three effects (first passage): 369 V
tests ok
```
